A calculation of the Fermi level in a lightly doped drift layer needs an effective density of states for the conduction band. One must decide whether the parabolic value is good enough, and, if not, whether the correction requires a numerical integral at every temperature. For a Kane band the integral has a closed form, so the second question disappears. The first then becomes a comparison between the nonparabolic correction and the uncertainty in the band parameters.

## The count of states

Consider one isotropic conduction valley with twofold spin degeneracy. The energy $E\ge 0$ and the chemical potential $\mu$ are both measured from the band edge. The dispersion is

$$E(1+\alpha E)=\frac{\hbar^2k^2}{2m},\qquad \alpha>0, \tag{1}$$

where $m$ is the mass at the edge and $\alpha$ is an inverse energy. At small $k$ the band is parabolic. At larger $k$ the energy lies below the parabolic value, because the factor $1+\alpha E$ exceeds one.

In equilibrium the occupation of a state is the Fermi function. If $e^{\mu/k_BT}\ll1$, it is close to $e^{(\mu-E)/k_BT}$ throughout the band. This is the nondegenerate regime. The density of allowed wave vectors per unit volume is $1/(2\pi)^3$, spin gives a factor 2, and a spherical shell has volume $4\pi k^2dk$. Hence

$$n=N e^{\mu/k_BT},\qquad
N=\frac{1}{\pi^2}\int_0^\infty k^2e^{-E(k)/k_BT}\,dk. \tag{2}$$

The second equation defines the effective density of states $N$. The upper limit continues (1) to all $k$. This is harmless for a real band only if the exponential has removed the contribution from energies at which (1) is no longer a good description.

For comparison, the parabolic band $E=\hbar^2k^2/(2m)$ turns (2) into a Gaussian integral. With $b=\hbar^2/(2mk_BT)$ and $\int_0^\infty k^2e^{-bk^2}dk=\sqrt\pi/(4b^{3/2})$,

$$N_0=\frac{1}{4\pi^{3/2}}\left(\frac{2mk_BT}{\hbar^2}\right)^{3/2}
=2\left(\frac{mk_BT}{2\pi\hbar^2}\right)^{3/2}. \tag{3}$$

The two forms agree because $2^{3/2}/(4\pi^{3/2})=2/(2\pi)^{3/2}$.

## Reduction to a Bessel function

Divide (1) by $\alpha$ and add $1/(4\alpha^2)$ to complete the square:

$$\left(E+\frac1{2\alpha}\right)^2=\frac1{4\alpha^2}+\frac{\hbar^2k^2}{2m\alpha}. \tag{4}$$

This is a hyperbola in $E$ and $k$, with the same form as the energy–momentum relation of a relativistic particle whose rest energy is $1/(2\alpha)$. Hyperbolic functions therefore remove the square root. Set

$$k=k_0\sinh\theta,\qquad k_0^2=\frac{m}{2\alpha\hbar^2}. \tag{5}$$

The choice of $k_0$ makes the last term of (4) equal to $\sinh^2\theta/(4\alpha^2)$. Since $1+\sinh^2\theta=\cosh^2\theta$, the positive root is

$$E=\frac{\cosh\theta-1}{2\alpha}. \tag{6}$$

Define the ratio of the nonparabolicity energy to the thermal energy,

$$z=\frac1{2\alpha k_BT}. \tag{7}$$

The Boltzmann factor becomes $e^{z}e^{-z\cosh\theta}$, and $k^2dk=k_0^3\sinh^2\theta\cosh\theta\,d\theta$. Equation (2) is now

$$N=\frac{k_0^3e^z}{\pi^2}\,I,\qquad
I=\int_0^\infty\sinh^2\theta\cosh\theta\,e^{-z\cosh\theta}d\theta. \tag{8}$$

To integrate by parts, separate one factor $\sinh\theta$ and use

$$\sinh\theta\,e^{-z\cosh\theta}=-\frac1z\frac{d}{d\theta}e^{-z\cosh\theta}.$$

The remaining factor is $\sinh\theta\cosh\theta$, whose derivative is $\cosh^2\theta+\sinh^2\theta=\cosh2\theta$. The boundary term contains $\sinh\theta\cosh\theta\,e^{-z\cosh\theta}$. It vanishes at $\theta=0$ through the hyperbolic sine and at infinity through the exponential. The two minus signs cancel, leaving

$$I=\frac{J(z)}z,\qquad J(z)=\int_0^\infty\cosh2\theta\,e^{-z\cosh\theta}d\theta. \tag{9}$$

It remains to identify $J$. The function $K_2(z)$ is the solution of

$$z^2y''+zy'-(z^2+4)y=0 \tag{10}$$

that behaves as $\sqrt{\pi/(2z)}\,e^{-z}$ for large $z$. Each derivative of $J$ with respect to $z$ brings down $-\cosh\theta$. Putting $J$ into the left side of (10) therefore gives the integral of

$$\left[z^2\cosh^2\theta-z\cosh\theta-z^2-4\right]\cosh2\theta\,e^{-z\cosh\theta}. \tag{11}$$

Because $\cosh^2\theta-1=\sinh^2\theta$, the bracket equals $z^2\sinh^2\theta-z\cosh\theta-4$. Compare this with the derivative of

$$G=-(z\sinh\theta\cosh2\theta+2\sinh2\theta)e^{-z\cosh\theta}.$$

Differentiating the first factor gives $-z\cosh\theta\cosh2\theta-2z\sinh\theta\sinh2\theta-4\cosh2\theta$. Differentiating the exponential gives $z^2\sinh^2\theta\cosh2\theta+2z\sinh\theta\sinh2\theta$. The terms in $\sinh\theta\sinh2\theta$ cancel, and the sum is the prefactor in (11). The integral is thus $G(\infty)-G(0)=0$, so $J$ satisfies (10).

For large $z$ the integrand of $J$ is concentrated near $\theta=0$, where $\cosh2\theta\simeq1$ and $\cosh\theta\simeq1+\theta^2/2$. Then

$$J\simeq e^{-z}\int_0^\infty e^{-z\theta^2/2}d\theta=\sqrt{\frac{\pi}{2z}}\,e^{-z}. \tag{12}$$

The second independent solution of (10) grows as $e^z/\sqrt z$, so the decay excludes it, and the prefactor fixes the normalization. Hence $J=K_2$.

Finally, (5) and (7) give $k_0^2=zmk_BT/\hbar^2$. Combining (8) and (9),

$$N=\frac1{\pi^2}\left(\frac{mk_BT}{\hbar^2}\right)^{3/2}\sqrt z\,e^zK_2(z).$$

Division by (3) leaves the numerical factor $(2\pi)^{3/2}/(2\pi^2)=\sqrt{2/\pi}$. Therefore

$$\boxed{N=N_0\sqrt{\frac{2z}{\pi}}\,e^zK_2(z)}. \tag{13}$$

No expansion in $\alpha$ has been made. The result is exact for dispersion (1), continued to all $k$, with Boltzmann occupation. In numerical work the product $e^zK_2(z)$ should be evaluated as one scaled function, because at large $z$ its factors separately overflow and underflow.

Direct quadrature of (2) tests (13) without using the hyperbolic substitution. For $m=0.3m_0$, $k_BT=30$ meV and five values of $\alpha k_BT$ from 0.002 to 20, the largest relative difference is $1.4\times10^{-14}$.

## Weak and strong nonparabolicity

The size of the correction is easiest to see in an energy integral. Differentiating (1) gives $k\,dk=(m/\hbar^2)(1+2\alpha E)dE$. Multiply by $k=\sqrt{2mE(1+\alpha E)}/\hbar$, and write $x=E/k_BT$ and $t=\alpha k_BT=1/(2z)$. Then (2) divided by (3) is

$$\frac N{N_0}=\frac2{\sqrt\pi}\int_0^\infty
\sqrt{x}\,\sqrt{1+tx}\,(1+2tx)e^{-x}dx. \tag{14}$$

At $t=0$ the integral is $\Gamma(3/2)=\sqrt\pi/2$, so the ratio is one, as required. For $t>0$ both added factors exceed one. Nonparabolicity therefore raises $N$: the band has more states at each positive energy than the parabolic band with the same edge mass.

For small $t$, expand

$$\sqrt{1+tx}\,(1+2tx)=1+\frac52tx+\frac78t^2x^2-\frac3{16}t^3x^3+\cdots.$$

The normalized averages of $x$, $x^2$ and $x^3$ with weight $\sqrt x\,e^{-x}$ are $3/2$, $15/4$ and $105/8$. Thus

$$\frac N{N_0}=1+\frac{15}4t+\frac{105}{32}t^2-\frac{315}{128}t^3+\cdots. \tag{15}$$

The series is asymptotic. The square root has a convergent expansion only for $tx<1$, whereas the integral extends to arbitrarily large $x$. A few terms are useful at small $t$, but adding terms without limit at fixed $t$ does not improve the answer.

For large $t$, almost all of the integral comes from $tx\gg1$. The product in (14) tends to $2t^{3/2}x^2e^{-x}$, and $\int_0^\infty x^2e^{-x}dx=2$, so

$$\frac N{N_0}\to\frac8{\sqrt\pi}t^{3/2}. \tag{16}$$

Since $N_0\propto T^{3/2}$, this limit gives $N\propto T^3$. It is the result for a linear dispersion, which (1) approaches when $\alpha E\gg1$. It is a limit of the model; a real band may depart from (1) before reaching it.

## Ellipsoidal valleys

Suppose that the right side of (1) is replaced by $\sum_i\hbar^2k_i^2/(2m_i)$. Define $m_d=(m_1m_2m_3)^{1/3}$ and $k_i=\sqrt{m_i/m_d}\,q_i$. The sum becomes $\hbar^2q^2/(2m_d)$, and the volume element acquires the factor

$$\sqrt{\frac{m_1m_2m_3}{m_d^3}}=1.$$

Equation (13) therefore holds with $m$ replaced by $m_d$. Because $z$ contains no mass, anisotropy changes $N_0$ but not the ratio $N/N_0$. This conclusion requires the same $\alpha$ in every direction.

## The condition on the density

Boltzmann statistics is the other assumption behind (13). For $\mu<0$ the Fermi function can be expanded as a geometric series:

$$\frac1{e^{(E-\mu)/k_BT}+1}
=\sum_{j=1}^\infty(-1)^{j+1}e^{j\mu/k_BT}e^{-jE/k_BT}.$$

The factor $e^{-jE/k_BT}$ is a Boltzmann factor at temperature $T/j$. With $\alpha$ and $m$ held fixed, integration over states gives

$$n=\sum_{j=1}^\infty(-1)^{j+1}e^{j\mu/k_BT}N(T/j). \tag{17}$$

Each term is again given by (13) at temperature $T/j$: $z$ is replaced by $jz$, and $N_0$ by $N_0/j^{3/2}$. At fixed $\mu$, the leading fractional reduction relative to the Boltzmann density is

$$\delta\simeq e^{\mu/k_BT}\frac{N(T/2)}{N(T)}
\simeq\frac n{2^{3/2}N}, \tag{18}$$

where the last form uses the weakly nonparabolic limit. In that limit, a reduction below 1% requires $n$ below about $0.028N$.

## A GaN drift layer

Take an undepleted n-type GaN drift layer in equilibrium, with the rough parameters $m=0.20m_0$ and $\alpha=0.20$ eV$^{-1}$. The free-electron density is set to $2.0\times10^{16}$ cm$^{-3}$ at both temperatures, so donor ionization does not enter.

At 300 K, $k_BT=25.852$ meV, and (7) gives

$$z=\frac1{2(0.20)(0.025852)}=96.70.$$

With $e^zK_2(z)=0.129931$, (13) yields

$$\frac N{N_0}=\sqrt{\frac{2(96.70)}\pi}\,(0.129931)=1.0195.$$

The parabolic value $N_0=2.244\times10^{18}$ cm$^{-3}$ becomes $N=2.288\times10^{18}$ cm$^{-3}$, or $2.288\times10^{24}$ m$^{-3}$. The Fermi level follows from (2):

$$\mu=(25.852\ \text{meV})\ln\frac{2.0\times10^{16}}{2.288\times10^{18}}
=-122.5\ \text{meV}.$$

At the same density, the parabolic formula puts it 0.50 meV higher.

At 500 K, $z=58.02$ and $e^zK_2(z)=0.169893$, so $N/N_0=1.0326$. The effective density of states rises from $4.829\times10^{18}$ to $4.987\times10^{18}$ cm$^{-3}$. The Fermi level is at $-237.8$ meV, which is 1.38 meV below the parabolic result. The first correction in (15) alone gives ratios of 1.0194 and 1.0323 at the two temperatures. It is sufficient here; the closed form also covers cases in which $t$ is not small.

Fermi statistics lowers the density at the stated Fermi levels by 0.305% at 300 K and 0.139% at 500 K. Restoring the prescribed density raises $\mu$ by less than 0.1 meV in both cases. Heating reduces this error because $N$ grows while $n$ is held fixed.

## How accurate is the band model?

The digits above display the effect of (13); they are not the accuracy of a prediction for GaN. Several omitted effects are as large as the correction or larger. One is the Coulomb interaction among the carriers: with a screening length $\lambda\approx26$ nm from the electrons alone, the Debye–Hückel estimate $-e^2/(8\pi\varepsilon\lambda)$, where $\varepsilon$ is the static permittivity, shifts the level by about $-3$ meV at 300 K. In this static estimate the shift is the same for every $k$, so it lowers the band edge together with $\mu$. It matters for alignment with other regions, but it changes $\mu$ measured from the shifted edge by only a few tenths of a meV. The others concern the band itself.

The mass matters most directly. If the two transverse masses are 10% larger than the axial mass of $0.20m_0$, then $m_d^{3/2}$, and hence $N$, rises by 10%. Raising $\alpha$ to 0.30 eV$^{-1}$ at fixed mass changes $N$ by only 1.0% at 300 K and 1.6% at 500 K.

Heating also changes the band. A two-level model gives a rough estimate. Let $f=\hbar^2k^2/(2m_0)$, let both levels carry the free-electron term $f$, and let the squared coupling between them be $E_Pf$. With gap $E_g$, the conduction energy obeys

$$(E-f)(E-f+E_g)=E_Pf. \tag{19}$$

To first order in $f$, $E=(1+E_P/E_g)f$, so $m_0/m=1+E_P/E_g$. To second order, with $p=\hbar^2k^2/(2m)$,

$$E=p-\frac{(1-m/m_0)^2}{E_g}p^2+\cdots.$$

Equation (1) gives $E=p-\alpha p^2+\cdots$, so this model has $\alpha=(1-m/m_0)^2/E_g$. For $E_g=3.40$ eV it is about 0.19 eV$^{-1}$, consistent with the chosen value. Now let the gap fall by a rough 0.10 eV between 300 and 500 K, with $E_P$ fixed. The mass drops to $0.195m_0$. The smaller mass lowers $N$, while the accompanying rise in $\alpha$ offsets a little of the reduction. With $\alpha$ scaled as $1/E_g$, which neglects the small change in its mass factor, the net reduction of $N$ at 500 K is 3.4%. That would nearly cancel the 3.3% increase from nonparabolicity, but it assigns the whole gap drop to the level separation in (19). In a real crystal much of the drop comes from electron–phonon coupling, which does not change the mass in this way. If only the part due to lattice expansion is counted, roughly 0.02 eV, the reduction is about 0.7% and most of the nonparabolic increase remains.

GaN is polar, so electrons also couple to optical phonons. For a parabolic electron at low temperature, use units in which the phonon energy $\hbar\omega$ and $\hbar^2/(2m)$ are one. The squared Fröhlich coupling varies as $1/q^2$, and virtual emission of a phonon of wave vector $q$ costs $(\mathbf k-\mathbf q)^2+1-k^2$. With dimensionless coupling $a$ and $c$ the cosine between $\mathbf k$ and $\mathbf q$, second-order perturbation theory gives

$$\Delta E=-\frac a\pi\int_0^\infty dq\int_{-1}^1
\frac{dc}{1+q^2-2kqc}. \tag{20}$$

Write $D=1+q^2$ and expand in $k$. Odd powers of $c$ integrate to zero, leaving

$$\frac2D+\frac{8k^2q^2}{3D^3}+\frac{32k^4q^4}{5D^5}+\cdots$$

after the angular integral. The corresponding integrals over $q$ of $1/D$, $q^2/D^3$ and $q^4/D^5$ are $\pi/2$, $\pi/16$ and $3\pi/256$. Hence

$$\Delta E=-a\left(1+\frac{k^2}{6}+\frac{3k^4}{40}+\cdots\right). \tag{21}$$

The constant shifts the edge. The quadratic term multiplies the kinetic energy by $1-a/6$, making the mass heavier. Expressed through the dressed kinetic energy, the quartic term adds

$$\alpha_{\rm ph}=\frac{3a}{40\hbar\omega(1-a/6)^2} \tag{22}$$

to $\alpha$ at this order.

The coupling is $a=(1/\varepsilon_\infty-1/\varepsilon_s)\sqrt{R\,(m/m_0)/\hbar\omega}$, where $R$ is the Rydberg energy and $\varepsilon_\infty$ and $\varepsilon_s$ are the high-frequency and static relative permittivities. Rough values of 5.3 and 9.5, with $\hbar\omega=92$ meV, give $a=0.45$. If the quoted $m$ were an undressed mass, replacing it by the dressed one in (3) would raise $N_0$ by about 13%. This low-temperature mass factor leaves out the quartic term and thermal phonons. Here $m$ is understood as already dressed. With $a$ still evaluated at $m=0.20m_0$, the remaining quartic term gives $\alpha_{\rm ph}\approx0.43$ eV$^{-1}$, larger than the assumed Kane parameter; using the slightly smaller undressed mass in $a$ would give 0.41 eV$^{-1}$. Adding it to $\alpha$ in (13) raises $N$ by a further 4% at 300 K.

That last figure is indicative only. It uses a low-temperature expansion valid well below the phonon energy, while 7% of the electrons in the Kane model lie above $\hbar\omega$ at 300 K. At 500 K the fraction is 24%, and the expansion is not a sound basis for a correction. Without the expansion, (20) gives $-a\arcsin(k)/k$ for $k<1$ and a real part $-a\pi/(2k)$ for $k>1$, and thermal phonons multiply this by one plus their occupation number. The thermal average of this shift, to first order in $a$, raises $N$ by 6–7% beyond the mass renormalization at both temperatures when energies are measured from the thermally shifted edge. The quartic term therefore underestimates the effect at 300 K. Measured from the low-temperature edge, the rise at 300 K is 11–12%.

By contrast, the high-energy part of the integral is negligible here. States above 1 eV supply a fraction $7\times10^{-10}$ of $N$ at 500 K, and less at 300 K. Six parabolic satellite valleys of mass $0.40m_0$, placed at a rough 1.2 eV, would hold about $10^{-11}$ of the central-valley density at 500 K.

The example describes a neutral, bulk-like layer in equilibrium. A strong field can drive the electrons away from the distribution used in (2), and a dense two-dimensional channel requires subbands and Fermi statistics. Neither case is repaired by changing $\alpha$ in (13). For the neutral layer, the closed form removes the integration error at negligible cost, but a 10% uncertainty in $N$ from the mass still moves the Fermi level by $k_BT\ln1.1$, about 2.5 meV at 300 K. That is five times the nonparabolic shift; at 500 K the corresponding factor is three. Improving the mass therefore has priority over refining the Kane integral for these parameters. The values used in this comparison are collected in the numerical output.

## Computed values

```
largest relative error, Bessel formula vs k integral: 1.4e-14
input edge mass: 0.20 m0
input alpha: 0.20 1/eV
input free-electron density: 2.0e+16 cm^-3
300 K: kT = 25.852 meV
300 K: z = 96.704; exp(z) K2(z) = 0.129931
300 K: parabolic N0 = 2.2445e+18 cm^-3
300 K: Kane N = 2.2882e+18 cm^-3
300 K: N/N0 = 1.01948; first-order value 1.01939
300 K: Fermi level from edge, Boltzmann = -122.53 meV
300 K: its shift from parabolic = -0.499 meV
300 K: density lost to Fermi statistics at that level = 0.305 %
300 K: Fermi-level correction at fixed density = 0.0791 meV
300 K: fraction of N above 1 eV = 1.7e-16
300 K: satellite-to-central density ratio = 1.2e-19
300 K: fraction above phonon energy = 7.1 %
500 K: kT = 43.087 meV
500 K: z = 58.023; exp(z) K2(z) = 0.169893
500 K: parabolic N0 = 4.8294e+18 cm^-3
500 K: Kane N = 4.9866e+18 cm^-3
500 K: N/N0 = 1.03256; first-order value 1.03231
500 K: Fermi level from edge, Boltzmann = -237.79 meV
500 K: its shift from parabolic = -1.380 meV
500 K: density lost to Fermi statistics at that level = 0.139 %
500 K: Fermi-level correction at fixed density = 0.0601 meV
500 K: fraction of N above 1 eV = 7.0e-10
500 K: satellite-to-central density ratio = 1.3e-11
500 K: fraction above phonon energy = 24.3 %
N change, transverse mass 10% larger, 300 K: 10.00 %
N change, alpha raised to 0.30 1/eV, 300 K: 0.96 %
N change, alpha raised to 0.30 1/eV, 500 K: 1.59 %
rough gap at 300 K: 3.40 eV; drop to 500 K: 0.10 eV
edge mass at 500 K from gap change: 0.1953 m0
N change from gap shrinkage, 500 K: -3.44 %
rough satellite energy: 1.2 eV; 6 valleys of mass 0.40 m0
rough permittivities: 5.3, 9.5; phonon energy: 92 meV
Frohlich coupling: 0.454 (dimensionless)
N change if m were undressed: 12.5 %
phonon addition to alpha: 0.43 1/eV
N change from that addition, 300 K: 4.2 %
```
